# Electromigration wind force from partial-wave scattering in a drifting electron gas: test program

```python
# Result under test: the wind force on a static spherical scatterer in a drifting
# free-electron gas is F = n hbar kF sigma_tr v_d, where
#   sigma_tr = (4 pi/k^2) sum_l (l+1) sin^2(delta_l - delta_(l+1)).
# n: electron density, kF: Fermi wave number, v_d: drift velocity,
# delta_l: phase shifts, sigma_tr: transport cross section.
# Lengths are in nm and U = 2 m V/hbar^2 is in nm^-2 unless a name says SI.
# Model potential: U = -(2 s/a0) exp(-q r)(1 + b q r)/r, s = strength,
# q = screening constant, b = 0 (Yukawa) or 1/2 (cloud of 1s shape).
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, eval_legendre

pi = np.pi
a0 = sc.physical_constants["Bohr radius"][0] * 1e9
LMAX = 14
ell = np.arange(LMAX + 1)
R_START, R_END = 1e-5, 1.4


def radial(k, q, b=0.0, s=1.0, r_out=None):
    """Phase shifts; with r_out also u_l(r) -> sin(k r - l pi/2 + delta_l)."""
    c = 2 * s / a0
    count = LMAX + 1

    def rhs(r, y):
        v, w = y[:count], y[count:]
        u_pot = -c * np.exp(-q * r) * (1 + b * q * r) / r
        return np.concatenate((w, -2 * (ell + 1) / r * w + (u_pot - k * k) * v))

    slope = -c / (2 * (ell + 1))
    start = np.concatenate((1 + slope * R_START, slope))
    times = None if r_out is None else np.append(r_out, R_END)
    sol = solve_ivp(rhs, (R_START, R_END), start, method="DOP853",
                    rtol=1e-10, atol=1e-13, t_eval=times)
    assert sol.success
    v, w = sol.y[:count, -1], sol.y[count:, -1]
    wave = R_END**ell * v
    dwave = R_END**ell * (w + ell * v / R_END)
    x = k * R_END
    j, dj = spherical_jn(ell, x), k * spherical_jn(ell, x, derivative=True)
    y, dy = spherical_yn(ell, x), k * spherical_yn(ell, x, derivative=True)
    cos_part = (wave * dy - dwave * y) * k * R_END**2
    sin_part = (wave * dj - dwave * j) * k * R_END**2
    delta = np.arctan2(sin_part, cos_part)
    if r_out is None:
        return delta
    amplitude = np.hypot(sin_part, cos_part)
    u = k * r_out ** (ell[:, None] + 1) * sol.y[:count, :-1] / amplitude[:, None]
    return delta, u


def terms(delta, k):
    d = np.append(delta, 0.0)
    return 4 * pi / k**2 * np.arange(1, len(d)) * np.sin(d[:-1] - d[1:])**2


def intensity(delta, k, mu):
    """|f(theta)|^2 from the scattering amplitude, mu = cos(theta)."""
    f = np.zeros(np.shape(mu), complex)
    for l, d in enumerate(delta):
        f += (2 * l + 1) * np.exp(1j * d) * np.sin(d) * eval_legendre(l, mu) / k
    return np.abs(f)**2


mu, wmu = np.polynomial.legendre.leggauss(40)

# Phase-shift sum against angular quadrature, for arbitrary phases
rng = np.random.default_rng(3)
for trial in range(5):
    test_phases = rng.uniform(-pi, pi, 7)
    direct = 2 * pi * np.sum(wmu * (1 - mu) * intensity(test_phases, 2.0, mu))
    assert abs(direct / terms(test_phases, 2.0).sum() - 1) < 1e-10

# Inputs of the example (rough typical values for a copper line)
density = 85.0           # nm^-3
temperature = 378.0      # K
resistivity = 2.2        # microohm cm
current = 1.0            # MA/cm^2
lattice = 0.36           # nm
vibration = 0.1          # eV, rough quantum of the hydrogen vibration
kF = (3 * pi**2 * density)**(1 / 3)
EF = sc.hbar**2 * (kF * 1e9)**2 / (2 * sc.m_e) / sc.e


def friedel(delta):
    return 2 / pi * np.sum((2 * ell + 1) * delta)


def fit_screening(b):
    return brentq(lambda q: friedel(radial(kF, q, b)) - 1, 15, 80, xtol=1e-7)


q_scr = fit_screening(0.0)
xg, wg = np.polynomial.legendre.leggauss(300)
r = R_START + (R_END - R_START) * (xg + 1) / 2
wr = wg * (R_END - R_START) / 2
delta, u = radial(kF, q_scr, r_out=r)
parts = terms(delta, kF)
sigma = parts.sum()
sigma_total = 4 * pi / kF**2 * np.sum((2 * ell + 1) * np.sin(delta)**2)
assert parts[-1] < 1e-8 * sigma

# Branch of the s phase shift from the number of nodes of the s wave
nodes = np.count_nonzero(u[0, 1:] * u[0, :-1] < 0)
assert nodes == int(np.floor((kF * r[-1] + delta[0]) / pi))

# Weak potential: Born cross section from its own angular integral
def born(k, q, s):
    f = 2 * s / a0 / (q**2 + 2 * k**2 * (1 - mu))
    return 2 * pi * np.sum(wmu * (1 - mu) * f**2)


weak = terms(radial(kF, q_scr, s=1e-3), kF).sum()
assert abs(weak / born(kF, q_scr, 1e-3) - 1) < 0.01  # next Born order remains

# Force on the ion from the electron density of the full scattering wave
dU = 2 / a0 * np.exp(-q_scr * r) * (1 / r**2 + q_scr / r)
psi = np.zeros((len(r), len(mu)), complex)
for l in ell:
    psi += ((2 * l + 1) * 1j**l * np.exp(1j * delta[l])
            * np.outer(u[l] / (kF * r), eval_legendre(l, mu)))
sigma_force = 2 * pi * np.einsum("i,j,ij->", wr * r**2 * dU, wmu * mu,
                                 np.abs(psi)**2) / (2 * kF**2)
assert abs(sigma_force / sigma - 1) < 1e-5  # interpolated radial waves
radial_elements = np.array([np.sum(wr * u[l] * dU * u[l + 1]) for l in range(4)])
radial_elements /= kF**2
assert np.allclose(radial_elements, np.sin(delta[:4] - delta[1:5]), atol=1e-6)

# Collision integral with Pauli blocking on one energy shell of a drifting gas
shift, smear = 0.1, 0.05
occ = 1 / (np.exp((shift**2 - 2 * shift * mu) / smear) + 1)
phi = 2 * pi * np.arange(64) / 64
m1, m2 = mu[:, None, None], mu[None, :, None]
cos_angle = m1 * m2 + np.sqrt((1 - m1**2) * (1 - m2**2)) * np.cos(phi)
kernel = intensity(delta, kF, np.clip(cos_angle, -1, 1)).sum(axis=2) * 2 * pi / 64
blocked = np.sum(np.outer(wmu * occ, wmu * (1 - occ)) * kernel
                 * (mu[:, None] - mu[None, :]))
assert abs(blocked / (sigma * np.sum(wmu * occ * mu)) - 1) < 1e-6

# Whole shifted Fermi sphere, with the energy dependence of sigma_tr
k_grid = kF * np.linspace(0.76, 1.24, 13)
weight = CubicSpline(k_grid, [k**4 * terms(radial(k, q_scr), k).sum()
                              for k in k_grid])
primitive = weight.antiderivative()


def sphere_ratio(x):
    edge = kF * (x * mu + np.sqrt(1 - x**2 * (1 - mu**2)))
    return 1.5 * np.sum(wmu * mu * primitive(edge)) / (kF**5 * sigma * x)


assert abs(sphere_ratio(0.02) - 1) < 2e-3  # second order in the shift remains

# Thermal smearing at fixed density, for a rigid shift of the distribution
kT = sc.k * temperature / sc.e
t = kT / EF
y = np.linspace(-30, 30, 2401)
k_thermal = kF * np.sqrt(1 - pi**2 * t**2 / 12 + y * t)
thermal = np.sum(weight(k_thermal) / (4 * np.cosh(y / 2)**2)) * (y[1] - y[0])
thermal_ratio = thermal / (kF**4 * sigma)

# Other shape of the screening cloud, and zero-point motion of hydrogen
q_1s = fit_screening(0.5)
sigma_1s = terms(radial(kF, q_1s, 0.5), kF).sum()
spread2 = sc.hbar**2 / (2 * sc.m_p * vibration * sc.e) * 1e18
damping = np.exp(-2 * kF**2 * (1 - mu) * spread2)
sigma_zero_point = 2 * pi * np.sum(wmu * (1 - mu) * damping
                                   * intensity(delta, kF, mu))

# Neighbours: point s-wave scatterers of equal sigma_tr, multiple scattering.
# Their phase shift is taken between 0 and pi/2; the force ratios depend on this
# choice and on the size and spacing of the cluster.
sin_eta = np.sqrt(kF**2 * sigma / (4 * pi))
assert sin_eta < 1
f_point = np.exp(1j * np.arcsin(sin_eta)) * sin_eta / kF
g, wgm = np.polynomial.legendre.leggauss(20)
az = 2 * pi * np.arange(40) / 40
gz, ga = np.meshgrid(g, az, indexing="ij")
gs = np.sqrt(1 - gz**2)
directions = np.stack((gs * np.cos(ga), gs * np.sin(ga), gz), -1).reshape(-1, 3)
wdir = np.repeat(wgm / 80, 40)   # weights of the mean over the sphere


def cluster(positions):
    """Force on each scatterer along the drift, as a cross section; and far field."""
    p = np.array(positions, float)
    sep = p[:, None] - p[None]
    dist = np.linalg.norm(sep, axis=2) + np.eye(len(p))
    green = np.exp(1j * kF * dist) / dist * (1 - np.eye(len(p)))
    dgreen = green * (1j * kF - 1 / dist) * sep[:, :, 2] / dist
    incoming = np.exp(1j * kF * p @ directions.T)
    field = np.linalg.solve(np.eye(len(p)) - f_point * green, incoming)
    source = f_point * field
    gradient = 1j * kF * directions[:, 2] * incoming + dgreen @ source
    force = 4 * pi / kF**2 * np.real(source.conj() * gradient)
    each = 3 * force @ (wdir * directions[:, 2])
    far = np.abs(np.exp(-1j * kF * directions @ p.T) @ source)**2
    z = directions[:, 2]
    lost = 4 * pi * (z * (wdir @ far) - (wdir * z) @ far)
    return each, 3 * np.sum(wdir * z * lost)


d = lattice / 2
cage = [[0, 0, 0], [d, 0, 0], [-d, 0, 0], [0, d, 0], [0, -d, 0], [0, 0, d], [0, 0, -d]]
neighbour_ratio = []
for positions in ([[0, 0, 0], [0, 0, d]], [[0, 0, 0], [d, 0, 0]], cage):
    each, far_total = cluster(positions)
    assert abs(each.sum() - far_total) < 1e-6 * np.abs(each).sum()
    neighbour_ratio.append(each[0] / sigma)

# Force in the copper line, SI units inside
j_SI, rho_SI = current * 1e10, resistivity * 1e-8
n_SI, k_SI, s_SI = density * 1e27, kF * 1e9, sigma * 1e-18
v_drift = j_SI / (n_SI * sc.e)
v_fermi = sc.hbar * k_SI / sc.m_e
force_SI = n_SI * sc.hbar * k_SI * s_SI * v_drift
field_SI = rho_SI * j_SI
valence = -force_SI / (sc.e * field_SI)
path = sc.m_e * v_fermi / (n_SI * sc.e**2 * rho_SI) * 1e9
assert abs(valence / (-density * path * sigma) - 1) < 1e-10
force_eV_nm = force_SI / sc.e * 1e-9
jump = lattice / np.sqrt(2)
residual = 0.01 * sc.hbar * k_SI * s_SI / sc.e**2 * 1e8


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("electron density (rough, copper)", density, "nm^-3")
show("temperature", temperature, "K")
show("resistivity (rough)", resistivity, "microohm cm")
show("current density", current, "MA/cm^2")
show("lattice constant (rough)", lattice, "nm")
show("Fermi wave number", kF, "nm^-1")
show("Fermi energy", EF, "eV")
show("fitted screening constant", q_scr, "nm^-1")
show("Thomas-Fermi screening constant", np.sqrt(4 * kF / (pi * a0)), "nm^-1")
show("Friedel sum", friedel(delta), "electrons", ".6f")
for l in range(5):
    print(f"l={l}: delta = {delta[l]:.5f} rad, term in sigma_tr = {parts[l]:.4e} nm^2")
show("total cross section", sigma_total, "nm^2", ".5f")
show("transport cross section, phase-shift sum", sigma, "nm^2", ".6f")
show("transport cross section, force integral", sigma_force, "nm^2", ".6f")
show("transport cross section, Born", born(kF, q_scr, 1.0), "nm^2", ".5f")
show("radial force element l=0,1 over hbar^2 k^2/2m", radial_elements[0], "", ".5f")
show("sin(delta_0 - delta_1)", np.sin(delta[0] - delta[1]), "", ".5f")
show("drift speed", v_drift, "m/s")
show("Fermi speed", v_fermi, "m/s")
show("mean free path", path, "nm")
show("electric field", field_SI, "V/m")
show("wind force, along electron flow", force_eV_nm, "eV/nm")
show("wind force", force_SI, "N")
show("wind valence Z_w", valence)
show("residual resistivity per 1 percent of ions per electron", residual, "microohm cm")
show("jump length", jump, "nm")
show("work per jump along the force", force_eV_nm * jump, "eV")
show("thermal energy kT", kT, "eV")
show("work per jump along the force over kT", force_eV_nm * jump / kT)
show("length kT/F", kT / force_eV_nm * 1e-3, "micrometre")
show("nominal direct force over wind force (size)", 1 / abs(valence))
show("1s-shaped cloud: screening constant", q_1s, "nm^-1")
show("1s-shaped cloud: sigma_tr over Yukawa value", sigma_1s / sigma)
show("hydrogen vibration quantum (rough)", vibration, "eV")
show("zero-point spread per axis", np.sqrt(spread2), "nm")
show("zero-point motion: elastic sigma_tr over static", sigma_zero_point / sigma)
show("thermal smearing: relative change of force", thermal_ratio - 1, "", ".2e")
show("drift speed over Fermi speed", v_drift / v_fermi, "", ".2e")
show("shift of 0.1 kF: relative change of force", sphere_ratio(0.1) - 1, "", ".2e")
show("neighbour distance", d, "nm")
show("force ratio, one neighbour along the drift", neighbour_ratio[0])
show("force ratio, one neighbour across the drift", neighbour_ratio[1])
show("force ratio, cage of six neighbours", neighbour_ratio[2])
print("verified")
```

It prints:

```
electron density (rough, copper): 85 nm^-3
temperature: 378 K
resistivity (rough): 2.2 microohm cm
current density: 1 MA/cm^2
lattice constant (rough): 0.36 nm
Fermi wave number: 13.6 nm^-1
Fermi energy: 7.049 eV
fitted screening constant: 21.9 nm^-1
Thomas-Fermi screening constant: 18.09 nm^-1
Friedel sum: 1.000000 electrons
l=0: delta = 1.09485 rad, term in sigma_tr = 4.6796e-02 nm^2
l=1: delta = 0.11562 rad, term in sigma_tr = 1.2649e-03 nm^2
l=2: delta = 0.01897 rad, term in sigma_tr = 4.7965e-05 nm^2
l=3: delta = 0.00363 rad, term in sigma_tr = 2.2743e-06 nm^2
l=4: delta = 0.00073 rad, term in sigma_tr = 1.1469e-07 nm^2
total cross section: 0.05650 nm^2
transport cross section, phase-shift sum: 0.048112 nm^2
transport cross section, force integral: 0.048112 nm^2
transport cross section, Born: 0.02140 nm^2
radial force element l=0,1 over hbar^2 k^2/2m: 0.83007
sin(delta_0 - delta_1): 0.83007
drift speed: 0.7343 m/s
Fermi speed: 1.575e+06 m/s
mean free path: 29.88 nm
electric field: 220 V/m
wind force, along electron flow: 2.689e-05 eV/nm
wind force: 4.308e-15 N
wind valence Z_w: -122.2
residual resistivity per 1 percent of ions per electron: 2.689 microohm cm
jump length: 0.2546 nm
work per jump along the force: 6.844e-06 eV
thermal energy kT: 0.03257 eV
work per jump along the force over kT: 0.0002101
length kT/F: 1.212 micrometre
nominal direct force over wind force (size): 0.008183
1s-shaped cloud: screening constant: 32.15 nm^-1
1s-shaped cloud: sigma_tr over Yukawa value: 1.132
hydrogen vibration quantum (rough): 0.1 eV
zero-point spread per axis: 0.0144 nm
zero-point motion: elastic sigma_tr over static: 0.9092
thermal smearing: relative change of force: -2.67e-05
drift speed over Fermi speed: 4.66e-07
shift of 0.1 kF: relative change of force: -3.04e-03
neighbour distance: 0.18 nm
force ratio, one neighbour along the drift: 0.6932
force ratio, one neighbour across the drift: 0.9256
force ratio, cage of six neighbours: 0.177
verified
```
